# Why empty 4f states lower the gap but barely change permittivity: test program

```python
"""
Result under test: an empty narrow band at energy E_f above the valence
band, with share s of the valence oscillator strength, sets the gap but
changes the static electronic permittivity only by
    s * Ep^2 * (1/E_f^2 - 1/E_0^2)
if host energies stay fixed and s is drawn evenly from the host strength.
The two-well model tests only the trend and rough size of this change.
Ep: valence plasma energy; E_0: mean host energy, eps_host - 1 = (Ep/E_0)^2.
C = hbar^2/(2 m). Energies in eV, lengths in nm.
In a two-orbital p-f chain with weak nearest-neighbour hopping, the
hybridisation width and strength are also tested to go together:
    strength per p electron = width * period^2 / (8 C).
The host has round parameters in the rough regime of HfO2; the empty 4f
band is hypothetical.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

C = const.hbar**2 / (2 * const.m_e * const.e) * 1e18

# ---------- model oxide ----------
valence_electrons = 16
cell_volume = 0.035
host_gap = 6.0
host_eps = 4.5
f_energy = 3.0
share = 0.001
density = valence_electrons / cell_volume
plasma = const.hbar / const.e * np.sqrt(
    density * 1e27 * const.e**2 / (const.epsilon_0 * const.m_e))
mean_energy = plasma / np.sqrt(host_eps - 1)
gross = share * plasma**2 / f_energy**2
net = share * plasma**2 * (1 / f_energy**2 - 1 / mean_energy**2)
net_from_edge = share * plasma**2 * (1 / f_energy**2 - 1 / host_gap**2)
gap_scaling_eps = 1 + (host_eps - 1) * (host_gap / f_energy)**2
share_ten_percent = 0.1 * host_eps * share / net

# ---------- continuous absorption spectrum ----------
def host_moment(power, scale):
    """Average of E**power over a host spectrum starting at the host gap."""
    def integrand(u):
        return 0.5 * u**2 * np.exp(-u) * (host_gap + scale * u)**power
    return quad(integrand, 0, 60, epsabs=1e-12, limit=200)[0]

spectrum_scale = brentq(
    lambda w: host_moment(-2, w) - 1 / mean_energy**2, 0.5, 30)
box_width = 0.2
box_moment = quad(lambda e: 1 / (box_width * e**2),
                  f_energy, f_energy + box_width)[0]
eps_spectrum = 1 + plasma**2 * (
    (1 - share) * host_moment(-2, spectrum_scale) + share * box_moment)
net_spectrum = eps_spectrum - host_eps
assert abs(host_moment(0, spectrum_scale) - 1) < 1e-8
assert 0 < net_spectrum < gross
# A band of finite width lies above its edge, hence a difference of order
# width / energy from the sharp-line formula.
assert abs(net_spectrum / net - 1) < 1.5 * box_width / f_energy

# ---------- one electron: broad host well and remote narrow well ----------
x = np.linspace(-1.2, 1.8, 1001)
dx = x[1] - x[0]
hop = -C / dx**2 * np.ones(len(x) - 1)
well_unit = 1.2                     # eV; host first excitation is 5 units
host_width = np.sqrt(C / well_unit)
narrow_width = 0.04

def diagonal(depth, distance, field=0.0):
    host = -12 * well_unit / np.cosh(x / host_width)**2
    narrow = -depth / np.cosh((x - distance) / narrow_width)**2
    return 2 * C / dx**2 + host + narrow + field * x

def lowest(depth, distance, field=0.0, count=2):
    return eigh_tridiagonal(diagonal(depth, distance, field), hop,
                            eigvals_only=True, select='i',
                            select_range=(0, count - 1))

def tuned_depth(distance):
    def mismatch(depth):
        e = lowest(depth, distance)
        return e[1] - e[0] - f_energy
    return brentq(mismatch, 10, 25, xtol=1e-8)

def strengths(depth, distance):
    energy, states = eigh_tridiagonal(diagonal(depth, distance), hop)
    excitation = energy[1:] - energy[0]
    dipole = states[:, 1:].T @ (x * states[:, 0])
    return excitation, excitation * dipole**2 / C

def field_polarizability(depth, distance, field=0.1):
    e = [lowest(depth, distance, f, 1)[0] for f in (-field, 0.0, field)]
    return -(e[0] + e[2] - 2 * e[1]) / field**2

def log_strength(distance):
    return np.log(strengths(tuned_depth(distance), distance)[1][0] / share)

far = brentq(log_strength, 0.40, 0.80, xtol=1e-6)
near = far - 0.12
cases = {'host': (0.0, far), 'far': (tuned_depth(far), far),
         'near': (tuned_depth(near), near)}
gap, first_strength, alpha = {}, {}, {}
for name, (depth, distance) in cases.items():
    excitation, strength = strengths(depth, distance)
    gap[name], first_strength[name] = excitation[0], strength[0]
    alpha[name] = field_polarizability(depth, distance)
    alpha_sum = 2 * C * np.sum(strength / excitation**2)
    assert abs(strength.sum() - 1) < 3e-3       # grid error of the sum rule
    assert abs(alpha[name] / alpha_sum - 1) < 2e-3
    # Density times polarizability in SI units against the plasma form.
    chi_field = density * const.e / const.epsilon_0 * 1e9 * alpha[name]
    chi_sum = plasma**2 * np.sum(strength / excitation**2)
    assert abs(chi_field / chi_sum - 1) < 2e-3
change_far = alpha['far'] / alpha['host'] - 1
change_near = alpha['near'] / alpha['host'] - 1
assert abs(gap['host'] - 5 * well_unit) < 0.02
assert abs(gap['far'] - f_energy) < 1e-4
assert abs(gap['near'] - f_energy) < 1e-4
assert abs(change_far) < 0.02
assert first_strength['near'] > 3 * first_strength['far']
assert change_near > 3 * abs(change_far)

# ---------- p-f chain: width and strength from one hopping ----------
period = 0.5
cells = 80
p_share = 2 / valence_electrons     # one p orbital along the field: one of two oxygens

def chain(hopping):
    """Gap, f-band width, strength share, permittivity term."""
    h = np.diag(np.tile([0.0, f_energy], cells))
    h += hopping * (np.eye(2 * cells, k=1) + np.eye(2 * cells, k=-1))
    energy, states = np.linalg.eigh(h)
    position = period / 2 * np.arange(2 * cells)
    dipole = states[:, cells:].T @ (position[:, None] * states[:, :cells])
    excitation = energy[cells:, None] - energy[None, :cells]
    strength = p_share * excitation * dipole**2 / (C * cells)
    return (energy[cells] - energy[cells - 1], energy[-1] - energy[cells],
            strength.sum(), plasma**2 * np.sum(strength / excitation**2))

matched_hopping = brentq(lambda t: chain(t)[2] - share, 0.01, 0.5)
weak = chain(matched_hopping)
double = chain(2 * matched_hopping)
strong_hopping = 0.4
strong = chain(strong_hopping)
# Open ends and higher orders in hopping/energy give errors near 1 percent.
assert abs(weak[1] / (4 * matched_hopping**2 / f_energy) - 1) < 0.02
assert abs(weak[2] / (p_share * weak[1] * period**2 / (8 * C)) - 1) < 0.02
assert abs(double[1] / weak[1] - 4) < 0.2
assert abs(double[2] / weak[2] - 4) < 0.2
assert max(abs(c[0] - f_energy) for c in (weak, double, strong)) < 2e-3
assert abs(weak[3] / gross - 1) < 0.02

# ---------- size of neglected effects ----------
all_electrons = 72 + 2 * 8
gross_all = gross * all_electrons / valence_electrons
y = (host_eps - 1) / (host_eps + 2) + gross / 3
local_field_change = (1 + 2 * y) / (1 - y) - host_eps
photon = 2.5
near_resonance = share * plasma**2 / (f_energy**2 - photon**2)
field_MV_cm = 5.0
field_shift = field_MV_cm * 0.1 * period / 2
shifted_gross = share * plasma**2 / (f_energy - field_shift)**2
static_k = 20.0

def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())

print('MODEL OXIDE (round values, rough HfO2 regime)')
show('valence electrons per formula unit', valence_electrons)
show('volume per formula unit', cell_volume, 'nm^3')
show('host gap', host_gap, 'eV')
show('host electronic permittivity', host_eps)
show('4f transition energy', f_energy, 'eV')
show('4f share of valence strength', share)
show('valence electron density', density, 'nm^-3')
show('plasma energy', plasma, 'eV')
show('mean host energy E_0', mean_energy, 'eV')
show('low-energy amplification (E_0/E_f)^2', (mean_energy / f_energy)**2)
show('gross 4f term', gross)
show('net change, strength taken evenly from host', net)
show('net change, strength taken at host edge', net_from_edge)
show('new electronic permittivity', host_eps + net)
show('relative change of permittivity', 100 * net / host_eps, '%', 3)
show('permittivity from false gap scaling', gap_scaling_eps)
show('share for a 10% rise in permittivity', share_ten_percent, '', 3)
show('4f band width in spectrum test', box_width, 'eV')
show('net change from continuous spectrum', net_spectrum)
print('ONE-ELECTRON TWO-WELL TEST')
show('gap without narrow well', gap['host'], 'eV')
show('gap with narrow well', gap['far'], 'eV')
show('far well distance', far, 'nm', 3)
show('far well strength', first_strength['far'], '', 3)
show('far well polarizability change', 100 * change_far, '%', 3)
show('near well distance', near, 'nm', 3)
show('near well strength', first_strength['near'], '', 3)
show('near well polarizability change', 100 * change_near, '%', 3)
print('P-F CHAIN')
show('chain period', period, 'nm')
show('hopping that gives the chosen share', matched_hopping, 'eV', 3)
show('4f band width at that hopping', 1000 * weak[1], 'meV', 3)
show('width ratio on doubling hopping', double[1] / weak[1], '', 3)
show('strength ratio on doubling hopping', double[2] / weak[2], '', 3)
show('strong hopping', strong_hopping, 'eV')
show('gap at strong hopping', strong[0], 'eV')
show('4f width at strong hopping', 1000 * strong[1], 'meV', 3)
show('share at strong hopping', strong[2], '', 3)
show('gross 4f term at strong hopping', strong[3], '', 3)
print('NEGLECTED EFFECTS AND OTHER CONVENTIONS')
show('all electrons per formula unit', all_electrons)
show('gross term if total means all electrons', gross_all, '', 3)
show('change if share is of local polarizability', local_field_change, '', 3)
show('photon energy near transition', photon, 'eV')
show('sharp-line 4f term at that photon energy', near_resonance, '', 3)
show('applied field', field_MV_cm, 'MV/cm')
show('largest p-f energy shift in field', field_shift, 'eV', 3)
show('gross term with gap lowered by that shift, share fixed', shifted_gross, '', 3)
show('assumed total static permittivity', static_k)
show('net change relative to total', 100 * net / static_k, '%', 3)
print('done: every assertion held')
```

Printed output:

```
MODEL OXIDE (round values, rough HfO2 regime)
valence electrons per formula unit: 16
volume per formula unit: 0.035 nm^3
host gap: 6 eV
host electronic permittivity: 4.5
4f transition energy: 3 eV
4f share of valence strength: 0.001
valence electron density: 457.1 nm^-3
plasma energy: 25.11 eV
mean host energy E_0: 13.42 eV
low-energy amplification (E_0/E_f)^2: 20.01
gross 4f term: 0.07004
net change, strength taken evenly from host: 0.06654
net change, strength taken at host edge: 0.05253
new electronic permittivity: 4.567
relative change of permittivity: 1.48 %
permittivity from false gap scaling: 15
share for a 10% rise in permittivity: 0.00676
4f band width in spectrum test: 0.2 eV
net change from continuous spectrum: 0.06216
ONE-ELECTRON TWO-WELL TEST
gap without narrow well: 6 eV
gap with narrow well: 3 eV
far well distance: 0.568 nm
far well strength: 0.001
far well polarizability change: 0.205 %
near well distance: 0.448 nm
near well strength: 0.0227
near well polarizability change: 5.33 %
P-F CHAIN
chain period: 0.5 nm
hopping that gives the chosen share: 0.086 eV
4f band width at that hopping: 9.83 meV
width ratio on doubling hopping: 3.96
strength ratio on doubling hopping: 3.94
strong hopping: 0.4 eV
gap at strong hopping: 3 eV
4f width at strong hopping: 200 meV
share at strong hopping: 0.0198
gross 4f term at strong hopping: 1.31
NEGLECTED EFFECTS AND OTHER CONVENTIONS
all electrons per formula unit: 88
gross term if total means all electrons: 0.385
change if share is of local polarizability: 0.346
photon energy near transition: 2.5 eV
sharp-line 4f term at that photon energy: 0.229
applied field: 5 MV/cm
largest p-f energy shift in field: 0.125 eV
gross term with gap lowered by that shift, share fixed: 0.0763
assumed total static permittivity: 20
net change relative to total: 0.333 %
done: every assertion held
```
